# Piezoelectric polarisation of coherent (111) and (001) InGaAs films on GaAs: verification in Python

```python
"""Piezoelectric polarisation of a coherent zinc-blende film.

Result under test, for a film with normal [111] and in-plane strain p:
    P = -2 sqrt(3) e14 p (C11 + 2 C12) / (C11 + 2 C12 + 4 C44) along [111],
and P = 0 for a (001) film with equal in-plane strains.
C11, C12, C44: stiffnesses (GPa); e14: piezoelectric constant (C/m^2 inside
the program, uC/cm^2 in print); p = a_substrate/a_film - 1; q: normal strain.
[111] points from cation to anion along the bond. Shears are tensor shears.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import brentq, minimize

rng = np.random.default_rng(4)
I3 = np.eye(3)
n111 = np.ones(3) / np.sqrt(3)
n001 = np.array([0.0, 0.0, 1.0])
different = np.zeros((3, 3, 3))
for perm in itertools.permutations(range(3)):
    different[perm] = 1.0


def stiffness_tensor(c11, c12, c44):
    c = c12 * np.einsum('ij,kl->ijkl', I3, I3)
    c += c44 * (np.einsum('ik,jl->ijkl', I3, I3)
                + np.einsum('il,jk->ijkl', I3, I3))
    for i in range(3):
        c[i, i, i, i] += c11 - c12 - 2 * c44
    return c


def film_strain(n, p, c):
    """Coherent strain with zero traction, all normal and shear parts free."""
    base = p * (I3 - np.outer(n, n))
    acoustic = np.einsum('ijkl,j,l->ik', c, n, n)
    w = np.linalg.solve(acoustic, -np.einsum('ijkl,kl,j->i', c, base, n))
    return base + (np.outer(n, w) + np.outer(w, n)) / 2


def linear_polarisation(e14, strain):
    return np.einsum('ijk,jk->i', e14 * different, strain)


def quadratic_polarisation(b114, b124, b156, s):
    out = np.zeros(3)
    for i in range(3):
        j, k = (i + 1) % 3, (i + 2) % 3
        out[i] = (2 * s[j, k] * (b114 * s[i, i] + b124 * (s[j, j] + s[k, k]))
                  + 4 * b156 * s[i, j] * s[i, k])
    return out


def normal_strain_111(p, c11, c12, c44):
    return -2 * p * (c11 + 2*c12 - 2*c44) / (c11 + 2*c12 + 4*c44)


def polarisation_111(e14, p, c11, c12, c44):
    return (-2 * np.sqrt(3) * e14 * p * (c11 + 2*c12)
            / (c11 + 2*c12 + 4*c44))


# Symmetry group: signed permutations that map the four bonds onto themselves.
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
bond_set = {tuple(b) for b in bonds}
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        g = np.diag(signs) @ np.eye(3, dtype=int)[list(perm)]
        if {tuple(g @ b) for b in bonds} == bond_set:
            group.append(g)
assert len(group) == 24
trial = rng.normal(size=(3, 3, 3))
trial = trial + trial.transpose(0, 2, 1)
projected = sum(np.einsum('ai,bj,ck,ijk->abc', g, g, g, trial)
                for g in group) / len(group)
assert abs(projected[0, 1, 2]) > 1e-3
assert np.allclose(projected, projected[0, 1, 2] * different, atol=1e-12)
assert np.allclose(sum(group), 0)  # no spontaneous polar vector


def sym2_character(g):
    return (np.trace(g)**2 + np.trace(g @ g)) / 2


n_linear = sum(np.trace(g) * sym2_character(g) for g in group) / 24
n_quadratic = sum(np.trace(g) * (sym2_character(g)**2
                  + sym2_character(g @ g)) / 2 for g in group) / 24
assert np.isclose(n_linear, 1) and np.isclose(n_quadratic, 3)

# Closed strain and polarisation formulas against the full tensor solution.
for _ in range(20):
    c12 = rng.uniform(20, 80)
    c11 = c12 + rng.uniform(20, 100)
    c44 = rng.uniform(20, 100)
    p = rng.uniform(-0.03, 0.03)
    e14 = rng.uniform(-0.3, 0.3)
    tensor = stiffness_tensor(c11, c12, c44)
    s111 = film_strain(n111, p, tensor)
    q = normal_strain_111(p, c11, c12, c44)
    assert np.allclose(s111, p*I3 + (q-p)*np.outer(n111, n111), atol=1e-13)
    vector = linear_polarisation(e14, s111)
    closed = polarisation_111(e14, p, c11, c12, c44)
    assert np.allclose(vector, closed * n111, atol=1e-13)
    reverse = linear_polarisation(e14, film_strain(-n111, p, tensor))
    assert np.allclose(reverse, vector, atol=1e-13)
    s001 = film_strain(n001, p, tensor)
    assert np.allclose(s001, np.diag([p, p, -2*p*c12/c11]), atol=1e-13)
    assert np.allclose(linear_polarisation(e14, s001), 0, atol=1e-13)
    assert np.allclose(quadratic_polarisation(-.5, -4, -.5, s001), 0,
                       atol=1e-13)

# Unequal in-plane strains on (001) do polarise the film.
u1 = np.array([1, 1, 0]) / np.sqrt(2)
u2 = np.array([1, -1, 0]) / np.sqrt(2)
unequal = 0.012 * np.outer(u1, u1) - 0.005 * np.outer(u2, u2)
assert np.allclose(linear_polarisation(-0.16, unequal),
                   [0, 0, -0.16 * (0.012 + 0.005)])

# The quadratic law must transform as a vector for an arbitrary strain.
arbitrary = rng.normal(size=(3, 3))
arbitrary = arbitrary + arbitrary.T
for g in group:
    left = quadratic_polarisation(-.5, -4, -.5, g @ arbitrary @ g.T)
    right = g @ quadratic_polarisation(-.5, -4, -.5, arbitrary)
    assert np.allclose(left, right)


def keating_shift(strain):
    """Relaxed sublattice shift, in units of the unstrained bond length."""
    start = (bonds / np.sqrt(3)) @ (I3 + strain).T

    def energy(u):
        r = start + u
        dots = r @ r.T
        stretch = np.sum((np.diag(dots) - 1)**2)
        bend = np.sum((dots[np.triu_indices(4, 1)] + 1/3)**2)
        return stretch + 0.4 * bend
    return minimize(energy, [0.02, -0.03, 0.01], method='BFGS',
                    options={'gtol': 1e-8}).x


# Rough typical constants, interpolated linearly in indium fraction.
x_in = 0.20
thickness_nm = 10.0
gaas = dict(a=0.5653, c11=119., c12=54., c44=59., e=-16., eps=12.9, fp=-23.)
inas = dict(a=0.6058, c11=83., c12=45., c44=40., e=-4.5, eps=15.1, fp=-11.5)
film = {key: (1-x_in)*gaas[key] + x_in*inas[key] for key in gaas}
elastic = (film['c11'], film['c12'], film['c44'])
c_film = stiffness_tensor(*elastic)
p = gaas['a'] / film['a'] - 1
q = normal_strain_111(p, *elastic)
shear = (q - p) / 3
strain111 = film_strain(n111, p, c_film)
strain001 = film_strain(n001, p, c_film)
e14 = film['e'] / 100
p_lin = linear_polarisation(e14, strain111) @ n111
p_001 = np.linalg.norm(linear_polarisation(e14, strain001))
assert np.isclose(p_lin, polarisation_111(e14, p, *elastic))

large001 = film_strain(n001, -0.05, c_film)
large111 = film_strain(n111, -0.05, c_film)
shift001 = keating_shift(large001)
shift111 = keating_shift(large111)
along111 = shift111 @ n111
assert np.linalg.norm(shift001) < 1e-5
assert abs(along111) > 1e-3
assert np.linalg.norm(shift111 - along111 * n111) < 1e-5

# Field: SI formula against integration of bound charge in atomic units.
kappa = const.epsilon_0 * film['eps']
field = -p_lin / kappa
potential_change = -field * thickness_nm * 1e-9
bohr = const.physical_constants['Bohr radius'][0]
hartree_ev = const.physical_constants['Hartree energy in eV'][0]
p_au = p_lin * bohr**2 / const.e
t_au = thickness_nm * 1e-9 / bohr
z = np.linspace(-100, t_au + 100, 20001)
profile = p_au * (np.tanh(z/2) - np.tanh((z-t_au)/2)) / 2
bound_charge = -np.gradient(profile, z)
field_au = 4*np.pi/film['eps'] * cumulative_trapezoid(bound_charge, z,
                                                       initial=0)
assert np.isclose(np.interp(t_au/2, z, field_au),
                  -4*np.pi*p_au/film['eps'], rtol=1e-4)
assert np.isclose(-trapezoid(field_au, z) * hartree_ev,
                  potential_change, rtol=1e-4)

# Field feedback on strain: full coupled solution, field in GV/m.
base = p * (I3 - np.outer(n111, n111))
e_tensor = e14 * different
e_normal_vector = np.einsum('kij,k,j->i', e_tensor, n111, n111)
matrix = np.zeros((4, 4))
matrix[:3, :3] = np.einsum('ijkl,j,l->ik', c_film, n111, n111)
matrix[:3, 3] = -e_normal_vector
matrix[3, :3] = e_normal_vector
matrix[3, 3] = kappa * 1e9
rhs = np.r_[-np.einsum('ijkl,kl,j->i', c_film, base, n111),
            -linear_polarisation(e14, base) @ n111]
coupled_field = np.linalg.solve(matrix, rhs)[3] * 1e9
c_normal = (elastic[0] + 2*elastic[1] + 4*elastic[2]) / 3
coupling = (2*e14/np.sqrt(3))**2 / (c_normal * 1e9 * kappa)
assert np.isclose(coupled_field, field / (1 + coupling), rtol=1e-9)

# Second-order polarisation with rough coefficients in C/m^2.
b114, b124, b156 = -0.5, -4.0, -0.5
p_second = quadratic_polarisation(b114, b124, b156, strain111) @ n111
diagonal = (2*p + q) / 3
second_closed = np.sqrt(3) * (2*shear*diagonal*(b114 + 2*b124)
                              + 4*b156*shear**2)
assert np.isclose(p_second, second_closed)
p_fp = linear_polarisation(film['fp']/100, strain111) @ n111


def critical_thickness(normal, slip_normal, poisson=0.3):
    """Rough isotropic force balance for one interface dislocation, in nm."""
    line = np.cross(normal, slip_normal)
    line = line / np.linalg.norm(line)
    across = np.cross(normal, line)
    across = across / np.linalg.norm(across)
    choices = []
    for v in itertools.product((-1, 0, 1), repeat=3):
        v = np.array(v)
        if v @ v == 2 and v @ slip_normal == 0:
            choices.append(v / np.sqrt(2))
    direction = max(choices, key=lambda v: abs(v @ across))
    edge = abs(direction @ across)
    b = film['a'] / np.sqrt(2)
    stress = 2 * (1+poisson) / (1-poisson) * abs(p)  # in shear moduli
    tension = b**2 * (1 - poisson*(direction @ line)**2)
    tension /= 4*np.pi*(1-poisson)
    h = brentq(lambda t: stress*t*b*edge - tension*(np.log(t/b)+1), 1, 200)
    return h, edge


hc111, edge111 = critical_thickness(np.array([1, 1, 1]),
                                    np.array([-1, 1, 1]))
hc001, edge001 = critical_thickness(np.array([0, 0, 1]),
                                    np.array([1, 1, 1]))
gap_ev = 1.2
doping_cm3, barrier_um = 1e15, 1.0
sheet_cm2 = abs(p_lin) / const.e / 1e4
doping_sheet = doping_cm3 * barrier_um * 1e-4
assert thickness_nm < hc111
assert abs(potential_change) < gap_ev

print(f"Indium fraction: {x_in:.2f}")
print(f"Film thickness: {thickness_nm:.1f} nm")
for name, m in (("GaAs", gaas), ("InAs", inas), ("Film", film)):
    print(f"{name} rough lattice constant: {m['a']:.4f} nm")
    print(f"{name} rough C11, C12, C44: {m['c11']:.1f}, "
          f"{m['c12']:.1f}, {m['c44']:.1f} GPa")
    print(f"{name} rough e14: {m['e']:.2f} uC/cm2; "
          f"relative permittivity: {m['eps']:.2f}")
print(f"In-plane strain p: {100*p:.3f} %")
print(f"(111) normal strain q: {100*q:.3f} %")
print(f"(111) cubic-axis shear s: {100*shear:.3f} %")
print(f"(111) cubic-axis diagonal strain d: {100*diagonal:.3f} %")
print(f"(001) normal strain: {100*strain001[2, 2]:.3f} %")
print(f"(111) linear P along [111]: {100*p_lin:.3f} uC/cm2")
print(f"(001) linear P magnitude: {100*p_001:.3f} uC/cm2")
print(f"(111) equivalent sheet density |P|/e: {sheet_cm2:.2e} cm^-2")
print(f"(111) film field along [111]: {field/1e8:.3f} MV/cm")
print(f"Potential change along [111]: {potential_change:.3f} V")
print(f"Keating shift at -5 % strain, (111): {along111:.4f} bond lengths")
print(f"Keating shift at -5 % strain, (001): "
      f"{np.linalg.norm(shift001):.4f} bond lengths")
print(f"Field reduction by strain feedback: "
      f"{100*coupling/(1+coupling):.3f} %")
print(f"Rough B114, B124, B156: {100*b114:.0f}, {100*b124:.0f}, "
      f"{100*b156:.0f} uC/cm2")
print(f"Second-order P along [111]: {100*p_second:.3f} uC/cm2")
print(f"Second-order/linear P, first e14: {100*p_second/p_lin:.1f} %")
print(f"Linear plus second-order P, first e14: "
      f"{100*(p_lin+p_second):.3f} uC/cm2")
print(f"Alternative rough e14, GaAs, InAs, film: {gaas['fp']:.1f}, "
      f"{inas['fp']:.1f}, {film['fp']:.1f} uC/cm2")
print(f"Linear P, alternative e14: {100*p_fp:.3f} uC/cm2")
print(f"Second-order/linear P, alternative e14: {100*p_second/p_fp:.1f} %")
print(f"Linear plus second-order P, alternative e14: "
      f"{100*(p_fp+p_second):.3f} uC/cm2")
print(f"Rough film gap: {gap_ev:.1f} eV")
print(f"Thickness where potential change equals gap: "
      f"{gap_ev/abs(field)*1e9:.1f} nm")
print(f"Background doping: {doping_cm3:.1e} cm^-3 over {barrier_um:.1f} um")
print(f"Doping sheet/polarisation sheet: {100*doping_sheet/sheet_cm2:.1f} %")
print(f"Misfit edge fraction, (111), (001): {edge111:.3f}, {edge001:.3f}")
print(f"Rough critical thickness, (111): {hc111:.1f} nm")
print(f"Rough critical thickness, (001): {hc001:.1f} nm")
print("all tests passed")
```

Printed output:

```
Indium fraction: 0.20
Film thickness: 10.0 nm
GaAs rough lattice constant: 0.5653 nm
GaAs rough C11, C12, C44: 119.0, 54.0, 59.0 GPa
GaAs rough e14: -16.00 uC/cm2; relative permittivity: 12.90
InAs rough lattice constant: 0.6058 nm
InAs rough C11, C12, C44: 83.0, 45.0, 40.0 GPa
InAs rough e14: -4.50 uC/cm2; relative permittivity: 15.10
Film rough lattice constant: 0.5734 nm
Film rough C11, C12, C44: 111.8, 52.2, 55.2 GPa
Film rough e14: -13.70 uC/cm2; relative permittivity: 13.34
In-plane strain p: -1.413 %
(111) normal strain q: 0.684 %
(111) cubic-axis shear s: 0.699 %
(111) cubic-axis diagonal strain d: -0.714 %
(001) normal strain: 1.319 %
(111) linear P along [111]: -0.332 uC/cm2
(001) linear P magnitude: 0.000 uC/cm2
(111) equivalent sheet density |P|/e: 2.07e+12 cm^-2
(111) film field along [111]: 0.281 MV/cm
Potential change along [111]: -0.281 V
Keating shift at -5 % strain, (111): -0.0333 bond lengths
Keating shift at -5 % strain, (001): 0.0000 bond lengths
Field reduction by strain feedback: 0.145 %
Rough B114, B124, B156: -50, -400, -50 uC/cm2
Second-order P along [111]: 0.130 uC/cm2
Second-order/linear P, first e14: -39.2 %
Linear plus second-order P, first e14: -0.202 uC/cm2
Alternative rough e14, GaAs, InAs, film: -23.0, -11.5, -20.7 uC/cm2
Linear P, alternative e14: -0.501 uC/cm2
Second-order/linear P, alternative e14: -25.9 %
Linear plus second-order P, alternative e14: -0.371 uC/cm2
Rough film gap: 1.2 eV
Thickness where potential change equals gap: 42.7 nm
Background doping: 1.0e+15 cm^-3 over 1.0 um
Doping sheet/polarisation sheet: 4.8 %
Misfit edge fraction, (111), (001): 0.289, 0.500
Rough critical thickness, (111): 12.5 nm
Rough critical thickness, (001): 6.0 nm
all tests passed
```
